# Why tunnel-junction conductance, not resistance, is linear in the cosine

**Q.** I am modelling a magnetic tunnel junction as an angle sensor. Its resistance is $R_P=8.41$ kΩ with the two magnetizations parallel and $R_{AP}=26.90$ kΩ with them antiparallel. For an angle $\theta$ between them I use

$$R_{\rm lin}(\theta)=\frac{R_P+R_{AP}}2-\frac{R_{AP}-R_P}2\cos\theta .$$

At 90° this gives the average, 17.65 kΩ. The spin dependence comes from a projection of one magnetization on the other, so the cosine seems right.

**A.** The cosine is right, but it belongs to another quantity. Take the spin quantization axis along the left magnetization. The majority spinor on the right is then $(\cos\frac\theta2,\sin\frac\theta2)$, and its overlaps with the left majority and minority spinors have squares

$$\cos^2\tfrac\theta2=\tfrac12(1+\cos\theta),\qquad \sin^2\tfrac\theta2=\tfrac12(1-\cos\theta).$$

These are probabilities. At a fixed small voltage, transmission probabilities add up to a current, so they weight conductances:

$$G(\theta)=G_P\cos^2\tfrac\theta2+G_{AP}\sin^2\tfrac\theta2 .$$

At 90° this is the mean of the two conductances, and the resistance is the harmonic mean,

$$R(90^\circ)=\frac{2R_PR_{AP}}{R_P+R_{AP}}=\frac{2(8.41)(26.90)}{35.31}\ \text{kΩ}=12.81\ \text{kΩ}.$$

Your value is 38% above this.

**Q.** I drive a fixed current and measure the voltage. Does that restore my formula?

**A.** No. In linear response $V=I/G(\theta)$, whichever of the two you control.

**Q.** The projection argument treats tunnelling as one jump. An electron also reflects at both interfaces, and each magnet acts differently on the two spins. Why should that leave a pure cosine?

**A.** It does so to leading order in weak tunnelling, and the matching calculation shows how. Assume coherent electrons, one parabolic band per spin, no spin flip, no spin-orbit coupling, and conserved transverse wave vector $k_\parallel$. The barrier potential may have any shape that stays above the electron energy throughout, but must not depend on spin.

Let $\mu$ be the barrier mass divided by the electron mass, which is the mass in the magnets. The quantities continuous at an interface are $\psi$ and $\varphi$, with $\varphi=\psi'/\mu$ in the barrier and $\varphi=\psi'$ in the magnets. In the barrier

$$\psi'=\mu\varphi,\qquad \varphi'=\kappa^2\psi/\mu ,$$

where $\kappa$ is the local decay constant. These equations are linear and the same for both spin components, so with real numbers $A,B,C,D$

$$\psi(0)=A\psi(d)+B\varphi(d),\qquad \varphi(0)=C\psi(d)+D\varphi(d).$$

For two solutions, the derivative of $\psi_1\varphi_2-\varphi_1\psi_2$ vanishes by the barrier equations, hence $AD-BC=1$.

On the left, let the incoming spinor be $a$ and the reflected one $r$. The matrix $K_L$ is diagonal along the left magnetization, with eigenvalues $k_\uparrow,k_\downarrow$, the wave numbers normal to the barrier. A closed channel has a positive imaginary eigenvalue. Then

$$\psi(0)=a+r,\qquad \varphi(0)=iK_L(a-r)=iK_L[2a-\psi(0)].$$

On the right, where only outgoing or decaying waves exist, $\psi(d)=\tau a$ and $\varphi(d)=iK_R\tau a$. Substitution gives

$$2iK_L=\left[C+iDK_R+iAK_L-BK_LK_R\right]\tau .$$

Define $\eta_L=-D/B$ and $\eta_R=-A/B$, which are positive for a tunnel barrier, and use $C=(AD-1)/B$. The bracket factorizes up to one term:

$$\left[-B(K_L+i\eta_L)(K_R+i\eta_R)-\frac1B\right]\tau=2iK_L .$$

Multiplying out the product reproduces $-BK_LK_R+iAK_L+iDK_R+AD/B$, and the last term supplies the missing $-1/B$.

**Q.** And for a thick barrier $B$ is large, so you drop $1/B$?

**A.** Yes. The inverse of a product reverses the order, so

$$\tau\simeq-\frac{2i}{B}(K_R+i\eta_R)^{-1}(K_L+i\eta_L)^{-1}K_L .$$

An incoming wave of unit flux in an open channel has amplitude $1/\sqrt{k_\sigma}$. The left factors acting on it contribute

$$\frac1{k_\sigma}\left|\frac{k_\sigma}{k_\sigma+i\eta_L}\right|^2=\frac{k_\sigma}{k_\sigma^2+\eta_L^2}.$$

On the right, the outgoing flux of a channel is $k_\sigma$ times its squared amplitude, which gives $k_\sigma/(k_\sigma^2+\eta_R^2)$. Closed channels carry no flux. Let $F_L$ and $F_R$ be the matrices with these eigenvalues $f_\sigma$, zero for closed channels. The total transmission is

$$T=\frac4{B^2}\,{\rm Tr}(F_LF_R).$$

Any such matrix can be written $F=f_0+f_1\,\mathbf n\cdot\boldsymbol\sigma$, with $\mathbf n$ the magnetization direction, $f_0=(f_\uparrow+f_\downarrow)/2$ and $f_1=(f_\uparrow-f_\downarrow)/2$. Pauli matrices are traceless, and ${\rm Tr}[(\mathbf n_L\cdot\boldsymbol\sigma)(\mathbf n_R\cdot\boldsymbol\sigma)]=2\cos\theta$. Therefore

$$T=\frac8{B^2}\left(f_{0L}f_{0R}+f_{1L}f_{1R}\cos\theta\right)\propto1+P_LP_R\cos\theta,\qquad P=\frac{f_1}{f_0}.$$

The interfaces change $P$, but not the form of the angular dependence. Summing over $k_\parallel$, or averaging over energy, adds functions of the form constant plus $\cos\theta$. The junction obeys

$$G(\theta)=\bar G(1+p\cos\theta),$$

where $p$ is the average of $P_LP_R$ weighted by each channel's angle-averaged conductance.

**Q.** How large is the term you dropped?

**A.** Write $g=(K+i\eta)^{-1}$ for each side. Expanding $\tau$ to first order in $1/B^2$ changes the transmission by

$$\delta T=-\frac8{B^4}\,{\rm Re\,Tr}(F_Rg_Lg_RF_L).$$

No eigenvalue of $g$ exceeds $1/\eta$ in modulus, so the trace is at most ${\rm Tr}F_L\,{\rm Tr}F_R/(\eta_L\eta_R)$. The angular mean of $T$ is $\bar T=(2/B^2)\,{\rm Tr}F_L\,{\rm Tr}F_R$. To this order

$$\frac{|\delta T|}{\bar T}\le4s,\qquad s=\frac1{B^2\eta_L\eta_R}.$$

In cyclic order the matrices alternate between left and right, so the trace contains a $\cos2\theta$ part. Conductance is thus not perfectly linear either.

For a rectangular barrier, $B=-\mu\sinh(\kappa d)/\kappa$ and $\eta_L=\eta_R=(\kappa/\mu)\coth(\kappa d)$, hence $s=1/\cosh^2(\kappa d)$. At large $\kappa d$ this falls as $e^{-2\kappa d}$, the cost of one more round trip through the barrier.

**Q.** My barrier is 1.2 nm thick and 1.0 eV above the Fermi level, with $\mu=0.4$. The majority and minority band bottoms lie 2.0 and 0.1 eV below the Fermi level. What does that give?

**A.** At normal incidence $\kappa=3.240$ nm⁻¹, so $s=1.68\times10^{-3}$ and the bound $4s$ is 0.7% of the mean. I solved the two-component Schrödinger equation for this junction on a lattice and summed over $k_\parallel$. The conductance leaves its straight line by about 0.001% of the mean. At normal incidence, thickening the barrier to 1.5 nm multiplies the relative curvature of $T$ in $\cos\theta$ by 0.143, which agrees with $e^{-2(3.240)(0.3)}=0.143$.

The same solution, for a diameter of 100 nm, gives:

| $\theta$ | $G$ (µS) | $R$ (kΩ) | $R_{\rm lin}$ (kΩ) |
|---:|---:|---:|---:|
| 0° | 118.9 | 8.41 | 8.41 |
| 60° | 98.5 | 10.15 | 13.03 |
| 90° | 78.0 | 12.81 | 17.65 |
| 120° | 57.6 | 17.36 | 22.28 |
| 180° | 37.2 | 26.90 | 26.90 |

**Q.** Can I get $p$ from the polarization at normal incidence?

**A.** Not here. Putting the two values of $f_\sigma$ over a common denominator gives

$$P=\frac{k_\uparrow-k_\downarrow}{k_\uparrow+k_\downarrow}\,\frac{\eta^2-k_\uparrow k_\downarrow}{\eta^2+k_\uparrow k_\downarrow}.$$

With $k_\uparrow=7.245$, $k_\downarrow=1.620$ and $\eta\simeq\kappa/\mu=8.100$ nm⁻¹, this is $0.6345\times0.6965=0.442$, so $P^2=0.195$. The full junction has $p=0.524$. Once $k_\parallel$ exceeds 1.620 nm⁻¹, the minority channel is closed, $f_\downarrow=0$ and $P=1$. Those channels carry 30% of the angle-averaged conductance and pull the average up. The channels with an open minority band would alone give $p=0.323$, already above 0.195 mainly because $k_\downarrow$ shrinks as $k_\parallel$ grows; the growth of $\eta$ adds a smaller part.

It is safer to take $p$ from the two end resistances. With $m=(R_{AP}-R_P)/R_P$, we have $G_P=(1+m)G_{AP}$, and so

$$p=\frac{G_P-G_{AP}}{G_P+G_{AP}}=\frac m{2+m}=\frac{2.199}{4.199}=0.524 .$$

**Q.** What angle does my sensor report if I keep the linear formula?

**A.** It reports $\theta'$, defined by $\cos\theta'=(R_P+R_{AP}-2R)/(R_{AP}-R_P)$. From $R_P=1/[\bar G(1+p)]$ and $R_{AP}=1/[\bar G(1-p)]$,

$$R_P+R_{AP}=\frac2{\bar G(1-p^2)},\qquad R_{AP}-R_P=\frac{2p}{\bar G(1-p^2)} .$$

Inserting these and $R=1/[\bar G(1+p\cos\theta)]$,

$$\cos\theta'=\frac1p\left[1-\frac{1-p^2}{1+p\cos\theta}\right]=\frac{\cos\theta+p}{1+p\cos\theta}.$$

At a true 90° this is $\cos\theta'=p$, and your sensor reads 58.4°.

**Q.** Is 90° the worst case?

**A.** No. The straight line exceeds the true resistance, as a fraction of $R_{AP}-R_P$, by

$$\Delta=\frac{\cos\theta'-\cos\theta}2=\frac{p(1-c^2)}{2(1+pc)},\qquad c=\cos\theta .$$

Setting the derivative to zero gives $pc^2+2c+p=0$. The root inside the allowed range is $c=-q$, with

$$q=\frac{1-\sqrt{1-p^2}}p=\frac{\sqrt{1+m}-1}{\sqrt{1+m}+1}.$$

The second form follows from $\sqrt{1-p^2}=2\sqrt{1+m}/(2+m)$. The quadratic also gives $p=2q/(1+q^2)$, so $1-pq=(1-q^2)/(1+q^2)$, and the maximum is

$$\Delta_{\max}=\frac{p(1-q^2)}{2(1-pq)}=\frac{p(1+q^2)}2=q .$$

For your junction $\sqrt{3.199}=1.789$ and $q=0.789/2.789=0.283$. The largest deviation is 28% of the full resistance swing, at 106.4°.

For the angle error, form $(1-\cos\theta')/(1+\cos\theta')$. This gives

$$\tan\frac{\theta'}2=\rho\tan\frac\theta2,\qquad \rho=\sqrt{\frac{1-p}{1+p}}=\sqrt{\frac{R_P}{R_{AP}}}.$$

With $t=\tan(\theta/2)$, $\tan[(\theta-\theta')/2]=(1-\rho)t/(1+\rho t^2)$. It is largest at $t^2=1/\rho$, where it equals $(1-\rho)/(2\sqrt\rho)$. The corresponding sine is $(1-\rho)/(1+\rho)=q$. The largest angle error is therefore $2\arcsin q=32.9^\circ$, again at 106.4°.

**Q.** On a junction with weaker magnets my formula looked fine.

**A.** For small $m$, $p\simeq m/2$ and $q\simeq m/4$, and expansion gives $R\simeq(1-p\cos\theta)/\bar G$. If I raise your minority band depth to 0.5 eV and hold everything else fixed, $m$ falls to 12.0%. The deviation at 90° is then 2.8% of an already small swing. Relative to the resistance itself it is $1/(1-p^2)-1$, or 0.3% with $p=0.120/2.120=0.057$.

In the opposite limit, $p\to1$, $R_{AP}$ diverges. The true resistance at 90° tends to $2R_P$, while your average diverges too. If this happens because the minority channels are closed in both magnets, the correction from multiple reflections vanishes together with $G$ as $\theta$ approaches 180°, so its relative size stays small there too.

**Q.** If I plot measured $1/R$ against $\cos\theta$ and it bends, is the theory wrong?

**A.** First subtract the series resistance $R_s$ of the leads. The measured conductance is $G/(1+R_sG)\simeq G-R_sG^2$. The mean of $G^2$ over the two end states exceeds $\bar G^2$ by $p^2\bar G^2$, so the 90° value lies above the mean of the end values by a fraction of about $R_s\bar Gp^2$. For $R_s=100$ Ω that is $100\times78.05\times10^{-6}\times0.274=0.21\%$, far more than the multiple reflections contribute. Also make sure that $\theta$ is the angle between the magnetizations, not the direction of the applied field.

**Q.** How close is this model to a real CoFeB/MgO junction?

**A.** Its parameters were tuned to give numbers in that regime; they are not a band structure. The value of $m$ hangs on the shallow minority band: moving its bottom from 0.10 eV to 0.09 or 0.11 eV below the Fermi level gives 258% or 190%, and 0.2 eV gives 73%. The resistance-area product, 66 Ω µm², is within the range of such junctions but well above the roughly 10 Ω µm² or less used in memory cells. The magnetoresistance of 220% is somewhat high for room temperature, where 100 to 200% is a rough typical range. Real MgO junctions owe their large values mainly to filtering by band symmetry, which a single parabolic band lacks.

Thermal smearing at 300 K lowers the model's $m$ to 195%, and hence $q$ from 0.28 to 0.26. A bias of 50 mV, taken alone at zero temperature, lowers $m$ to 217% for $R=V/I$, and to 210% for the differential resistance $dV/dI$. The field is then 0.42 MV/cm, far below the breakdown field of MgO, which is of order 10 MV/cm. A barrier 0.1 nm thicker doubles $R_P$ and gives $m=204\%$. The model's $m$ falls steadily with thickness (261% at 1.0 nm, 137% at 2.0 nm), whereas real MgO junctions generally show the opposite trend at such thicknesses, so this trend should not be carried over to them. If thickness varies across the junction and the patches conduct independently, their conductances add and the linear law for $G$ survives.

Real junctions also have magnon-assisted tunnelling, disorder and spin-orbit coupling, whose effects I have not calculated. The numerical output below gives the remaining values.

**Q.** Then what should I put in the sensor's conversion formula?

**A.** After subtracting $R_s$, use

$$\cos\theta=\frac{2/R-1/R_P-1/R_{AP}}{1/R_P-1/R_{AP}},$$

with both end resistances measured at the same temperature and voltage as $R$. At a fixed current the voltage changes with angle, so keep the current low enough that the resistances do not depend on it. This requires weak, spin-conserving tunnelling and uniformly magnetized layers. The matching derivation above covers one parabolic band per spin, so for a real MgO junction check that $1/R$ is linear in $\cos\theta$ at a few known angles.

## Computed values

```
barrier: height 1.0 eV, thickness 1.2 nm, mass ratio 0.4
band depths: majority 2.0 eV, minority 0.1 eV
k_up 7.245, k_down 1.620, kappa 3.240, eta 8.100 1/nm
small parameter s = 1/cosh^2(kappa d): 1.68e-03
normal incidence: P 0.4419, P^2 0.1953, lattice p 0.1951
lattice vs matching matrix, worst relative gap: 1.8e-05
trace formula error / (s * mean), worst (bound 4): 0.638
lattice shift, 200 to 400 cells: 4.0e-05
transverse quadrature shift, 20 to 60 nodes: 4.8e-12
curvature of G in cos(theta), 1.2 nm: 4.71e-05, 1.5 nm: 6.74e-06
their ratio 0.1431, exp(-2 kappa 0.3 nm) 0.1431
junction diameter 100 nm, area 7854 nm^2
RA product, parallel: 66.04 ohm um^2
R_P 8409.1 ohm, R_AP 26900.4 ohm
magnetoresistance m 219.9 %, p 0.5237, q 0.2828
angle deg | G uS | R ohm | R if linear in cos, ohm
   0 | 118.92 | 8409.1 | 8409.1
  30 | 113.44 | 8815.0 | 9647.8
  60 | 98.48 | 10154.0 | 13031.9
  90 | 78.05 | 12812.8 | 17654.7
 120 | 57.61 | 17357.8 | 22277.5
 150 | 42.65 | 23446.5 | 25661.7
 180 | 37.17 | 26900.4 | 26900.4
harmonic mean of R_P and R_AP: 12812.9 ohm
linear guess too high at 90 deg by 37.8 %
largest deviation of G from its line: 0.001 % of mean G
largest deviation of R from its line: 28.28 % of R_AP-R_P
  reached at 106.4 deg; arccos(-q) = 106.4 deg
second/first harmonic of R: -0.2828
true 90 deg read with linear R law as 58.4 deg
largest angle error 32.85 deg; 2 arcsin(q) = 32.85 deg
weak magnets (minority depth 0.5 eV): m 12.02 %
  deviation of R at 90 deg: 2.83 % of R_AP-R_P
  same measure, strong magnets: 26.19 % of R_AP-R_P
thermal smearing 300 K: m 195.2 %, at 0 K 220.2 %
  parallel conductance ratio 300 K / 0 K: 1.0291
bias 50 mV: m 216.6 %, field 0.42 MV/cm
  G(90 deg) off the mean of P and AP by 0.001 %
series resistance 100 ohm: measured m 217.3 %
  measured G(90 deg) off the mean by 0.212 %
barrier 0.1 nm thicker: R_P times 2.065, m 204.0 %
```
